# Exact energy and Slater-Jastrow correlation percentage of a magnesium pseudo-atom: verification in Python

```python
"""Exact energy of the two-electron Mg pseudo-atom and Slater-Jastrow percentage.

Result under test: the full-CI energies E_L (all partial waves l <= L) approach
the exact energy E as E_L - E ~ (A/3)/(L+1)^3, with
A = 6 pi^2 int |Psi(r,r,x=1)|^2 r^5 dr, and a Slater-Jastrow function recovers
100 (E_HF - E_SJ)/(E_HF - E) percent of the correlation energy.
Symbols: r1, r2 electron-nucleus distances, r12 electron-electron distance,
x cosine of the angle between the electrons, l partial wave. Atomic units.
The Hamiltonian holds the ten-electron-core ccECP of magnesium.
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss, legvander
from scipy.constants import physical_constants
from scipy.optimize import minimize
from scipy.sparse.linalg import eigsh
from scipy.special import gammaln
from pyscf import cc, gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
N_RAD, L_MAX = 18, 8

# ---------- pseudopotential and Gaussian-basis reference ----------
gaussians = ([[0, [0.02 * 1.8**k, 1.0]] for k in range(12)]
             + [[1, [0.03 * 1.9**k, 1.0]] for k in range(9)]
             + [[2, [0.05 * 2.0**k, 1.0]] for k in range(6)])
mol = gto.M(atom="Mg 0 0 0", basis={"Mg": gaussians}, ecp={"Mg": "ccecp"},
            verbose=0)
assert mol.nelectron == 2
n_core, channels = mol._ecp[mol.atom_symbol(0)]
z_eff = float(mol.atom_charge(0))
semilocal_l = [ch[0] for ch in channels if ch[0] >= 0]


def ecp_radial(l, r):
    """Radial ECP of channel l; l = -1 is the local channel."""
    total = np.zeros_like(r)
    for ch_l, powers in channels:
        if ch_l == l:
            for n, terms in enumerate(powers):
                for term in terms:
                    total = total + term[1] * r**(n - 2.0) * np.exp(-term[0] * r**2)
    return total


def local_potential(r):
    return -z_eff / r + ecp_radial(-1, r)


mf = scf.RHF(mol)
mf.conv_tol = 1e-11
e_hf_gauss = mf.kernel()
ccsd = cc.CCSD(mf)
ccsd.conv_tol = 1e-9
ccsd.kernel()
e_ci_gauss = ccsd.e_tot   # CCSD is full CI for two electrons

# ---------- radial grid ----------
edges = np.concatenate([[0.0], np.geomspace(0.2, 45, 20)])
m = 16
node, weight = leggauss(m)
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (node + 1)).ravel()
w = (half[:, None] * weight).ravel()
# matrix of the running integral from 0 to each grid point
leg = legvander(node, m)
run = np.column_stack([node + 1] + [(leg[:, n + 1] - leg[:, n - 1]) / (2*n + 1)
                                    for n in range(1, m)])
panel = run @ ((np.arange(m) + 0.5)[:, None] * leg[:, :m].T * weight)
cumulative = np.zeros((len(r), len(r)))
for p, h in enumerate(half):
    rows = slice(p * m, (p + 1) * m)
    cumulative[rows, :p * m] = w[:p * m]
    cumulative[rows, rows] = h * panel


# ---------- radial functions ----------
def primitives(l, r):
    """Normalized Gaussians r^l exp(-a r^2) and their derivatives.

    The exponents place the maxima of r f(r) evenly in log r.
    """
    peaks = np.geomspace(min(0.16 + 0.14 * l, 1.0), 6 + 0.25 * l, N_RAD)
    values, slopes = [], []
    for a in (l + 1) / (2 * peaks**2):
        log_norm = 0.5 * (np.log(2) + (l + 1.5) * np.log(2 * a) - gammaln(l + 1.5))
        f = np.exp(log_norm - a * r**2) * r**l
        values.append(f)
        slopes.append((l / r - 2 * a * r) * f)
    return np.array(values), np.array(slopes)


# orthonormal combinations, ordered from smooth to strongly oscillating
orthonormal = []
for l in range(L_MAX + 1):
    sampled = (primitives(l, r)[0] * r * np.sqrt(w)).T
    _, singular, vt = np.linalg.svd(sampled, full_matrices=False)
    orthonormal.append(vt / singular[:, None])


def radial_basis(l, r):
    """Orthonormal radial functions f_n(r) and their derivatives."""
    return [np.tensordot(orthonormal[l], q, 1) for q in primitives(l, r)]


# ---------- full CI in partial waves ----------
u, one_body = [], []
for l in range(L_MAX + 1):
    f, df = radial_basis(l, r)
    u.append(f * r)
    kinetic = 0.5 * ((df * w * r**2) @ df.T + l * (l + 1) * (f * w) @ f.T)
    potential = local_potential(r) + ecp_radial(l, r)
    one_body.append(kinetic + (u[l] * w * potential) @ u[l].T)

ang_x, ang_w = leggauss(20)
leg_tab = legvander(ang_x, 2 * L_MAX)


def repulsion(l, lp):
    """<ab; l | 1/r12 | cd; lp> with index order a, b, c, d."""
    prod = (u[l][:, None] * u[lp][None]).reshape(N_RAD**2, -1)
    total = np.zeros((N_RAD**2, N_RAD**2))
    for k in range(abs(l - lp), l + lp + 1, 2):
        angular = (np.sqrt((2*l + 1) * (2*lp + 1)) / 2
                   * np.sum(ang_w * leg_tab[:, l] * leg_tab[:, k] * leg_tab[:, lp]))
        part = ((prod * w * r**(-k - 1.0)) @ cumulative) @ (prod * r**float(k)).T
        total += angular * (part + part.T)
    return total.reshape((N_RAD,) * 4).transpose(0, 2, 1, 3)


ia, ib = np.triu_indices(N_RAD)
pair_norm = np.where(ia == ib, np.sqrt(2.0), 1.0)
n_pair = len(ia)
hamiltonian = np.zeros((n_pair * (L_MAX + 1),) * 2)
unit = np.eye(N_RAD)
for l in range(L_MAX + 1):
    for lp in range(l, L_MAX + 1):
        full = repulsion(l, lp)
        if l == 0 and lp == 0:
            repulsion_s = full.copy()
        if l == lp:
            full = (full + np.einsum("ac,bd->abcd", one_body[l], unit)
                    + np.einsum("ac,bd->abcd", unit, one_body[l]))
        A, B = ia[:, None], ib[:, None]
        block = (full[A, B, ia, ib] + full[A, B, ib, ia]) / np.outer(pair_norm, pair_norm)
        rows = slice(l * n_pair, (l + 1) * n_pair)
        cols = slice(lp * n_pair, (lp + 1) * n_pair)
        hamiltonian[rows, cols] = block
        hamiltonian[cols, rows] = block.T


def ci_ground(l_top, n_rad=N_RAD):
    keep = np.flatnonzero(np.tile(ib < n_rad, l_top + 1))
    sub = hamiltonian[np.ix_(keep, keep)]
    value, vector = eigsh(sub, k=1, sigma=-1.0, v0=np.ones(len(keep)))
    return value[0], vector[:, 0]


e_ci = []
for l_top in range(L_MAX + 1):
    energy, ci_vector = ci_ground(l_top)
    e_ci.append(energy)
e_n12, e_n15 = ci_ground(L_MAX, 12)[0], ci_ground(L_MAX, 15)[0]
x_hi, x_lo = (L_MAX + 1)**3, L_MAX**3
e_exact = (x_hi * e_ci[-1] - x_lo * e_ci[-2]) / (x_hi - x_lo)

# ---------- Hartree-Fock limit ----------
density = np.zeros((N_RAD, N_RAD))
for _ in range(100):
    coulomb = np.einsum("abcd,bd->ac", repulsion_s, density)
    hf_coef = np.linalg.eigh(one_body[0] + coulomb)[1][:, 0]
    density = 0.5 * density + 0.5 * np.outer(hf_coef, hf_coef)
coulomb = np.einsum("abcd,b,d->ac", repulsion_s, hf_coef, hf_coef)
e_hf = hf_coef @ (2 * one_body[0] + coulomb) @ hf_coef


# ---------- three-dimensional quadrature over r1 > r2 ----------
def unit_gauss(n):
    a, b = leggauss(n)
    return (a + 1) / 2, b / 2


def make_grid(nr, nt, ns):
    g = SimpleNamespace()
    v, wv = unit_gauss(nr)
    t, wt = unit_gauss(nt)
    s, ws = unit_gauss(ns)
    g.r1 = (30 * v**2)[:, None, None]
    g.r2 = g.r1 * t[None, :, None]
    g.r12 = g.r1 - g.r2 + 2 * g.r2 * s
    g.x = (g.r1**2 + g.r2**2 - g.r12**2) / (2 * g.r1 * g.r2)
    g.dx = 2 * g.r12 / g.r1 * ws
    area = (60 * v * wv)[:, None, None] * g.r1 * wt[None, :, None] * g.r1**2 * g.r2**2
    g.w = area * g.dx
    g.bend = (1 - g.x**2) * (1 / g.r1**2 + 1 / g.r2**2)
    g.pot = local_potential(g.r1) + local_potential(g.r2) + 1 / g.r12
    g.channels = []
    for l in semilocal_l:
        dv = ecp_radial(l, g.r1) + ecp_radial(l, g.r2)
        g.channels.append(((2*l + 1) / 2 * g.dx * Legendre.basis(l)(g.x),
                           (area * dv)[:, :, 0] * 2 / (2*l + 1)))
    g.d1 = (g.r1 - g.r2 * g.x) / g.r12      # derivatives of r12
    g.d2 = (g.r2 - g.r1 * g.x) / g.r12
    g.dang = -g.r1 * g.r2 / g.r12
    (f1, s1), (f2, s2) = radial_basis(0, g.r1), radial_basis(0, g.r2)
    g.phi1, g.dphi1 = np.tensordot(hf_coef, f1, 1), np.tensordot(hf_coef, s1, 1)
    g.phi2, g.dphi2 = np.tensordot(hf_coef, f2, 1), np.tensordot(hf_coef, s2, 1)
    return g


def matrices(g, F, F1, F2, Fx):
    """Hamiltonian and overlap from values and first derivatives."""
    def form(a, wt):
        flat = a.reshape(len(a), -1)
        return (flat * wt.ravel()) @ flat.T
    H = 0.5 * (form(F1, g.w) + form(F2, g.w) + form(Fx, g.w * g.bend))
    H = H + form(F, g.w * g.pot)
    for projector, wt in g.channels:
        H = H + form((F * projector).sum(-1), wt)
    return H, form(F, g.w)


fine, coarse = make_grid(80, 36, 10), make_grid(40, 20, 8)

# ---------- explicitly correlated variational energy ----------
natural = []
for l in range(4):
    c = ci_vector[l * n_pair:(l + 1) * n_pair] / (np.sqrt(2) * pair_norm)
    amp = np.zeros((N_RAD, N_RAD))
    np.add.at(amp, (ia, ib), c)
    np.add.at(amp, (ib, ia), c)
    occ, vec = np.linalg.eigh(amp)
    natural.append(vec[:, np.argsort(-abs(occ))])

F, F1, F2, Fx, coalescence = [], [], [], [], []
for l, power, count in [(0, 0, 7), (1, 0, 7), (2, 0, 6), (3, 0, 5), (0, 1, 6), (1, 1, 6)]:
    rot = natural[l][:, :count].T
    fa, da = [np.tensordot(rot, q, 1) for q in radial_basis(l, fine.r1)]
    fb, db = [np.tensordot(rot, q, 1) for q in radial_basis(l, fine.r2)]
    on_line = rot @ radial_basis(l, r)[0]
    pl, dpl = Legendre.basis(l)(fine.x), Legendre.basis(l).deriv()(fine.x)
    q = fine.r12 if power else np.ones_like(fine.r12)
    for a in range(count):
        for b in range(a, count):
            val = fa[a] * fb[b] + fa[b] * fb[a]
            v1 = da[a] * fb[b] + da[b] * fb[a]
            v2 = fa[a] * db[b] + fa[b] * db[a]
            F.append(val * pl * q)
            F1.append(pl * (v1 * q + power * val * fine.d1))
            F2.append(pl * (v2 * q + power * val * fine.d2))
            Fx.append(val * (dpl * q + power * pl * fine.dang))
            coalescence.append((1 - power) * 2 * on_line[a] * on_line[b])
n_corr = len(F)
H, S = matrices(fine, np.array(F), np.array(F1), np.array(F2), np.array(Fx))
del F, F1, F2, Fx
d = 1 / np.sqrt(np.diag(S))
s_val, s_vec = np.linalg.eigh(S * np.outer(d, d))
ok = s_val > 1e-9
trans = d[:, None] * s_vec[:, ok] / np.sqrt(s_val[ok])
e_all, c_all = np.linalg.eigh(trans.T @ H @ trans)
e_r12 = e_all[0]
# the quadrature covers half of space and omits the angular factor 8 pi^2
psi_line = (trans @ c_all[:, 0]) @ np.array(coalescence) / np.sqrt(16 * np.pi**2)
A_predicted = 6 * np.pi**2 * np.sum(w * psi_line**2 * r**5)
A_ci = (e_ci[-2] - e_ci[-1]) * (L_MAX + 0.5)**4


# ---------- Slater-Jastrow functions ----------
def jastrow(p, r1, r2, r12):
    """J and its derivatives with respect to r1, r2, r12."""
    if len(p) == 0:
        return (np.zeros_like(r12),) * 4
    kappa = np.exp(p[0])
    J, J1, J2 = 0.5 * r12 / (1 + kappa * r12), 0.0, 0.0
    J12 = 0.5 / (1 + kappa * r12)**2
    if len(p) > 1:
        (q1, e1), (q2, e2), (g, eg) = [(y**2 / (4 + y**2), 8*y / (4 + y**2)**2)
                                       for y in (r1, r2, r12)]
        for k in (1, 2, 3):
            J = J + p[k] * (q1**k + q2**k)
            J1 = J1 + p[k] * k * q1**(k - 1) * e1
            J2 = J2 + p[k] * k * q2**(k - 1) * e2
        J = J + p[4] * g + p[5] * g**2
        J12 = J12 + eg * (p[4] + 2 * p[5] * g)
    if len(p) > 6:
        J = J + p[6] * q1 * q2 + p[7] * g * (q1 + q2) + p[8] * g * q1 * q2
        J1 = J1 + e1 * (p[6] * q2 + p[7] * g + p[8] * g * q2)
        J2 = J2 + e2 * (p[6] * q1 + p[7] * g + p[8] * g * q1)
        J12 = J12 + eg * (p[7] * (q1 + q2) + p[8] * q1 * q2)
    return J, J1, J2, J12


def sj_energy(p, g):
    J, J1, J2, J12 = jastrow(p, g.r1, g.r2, g.r12)
    factor = np.exp(J - J.max())
    psi = g.phi1 * g.phi2 * factor
    psi1 = g.dphi1 * g.phi2 * factor + psi * (J1 + J12 * g.d1)
    psi2 = g.phi1 * g.dphi2 * factor + psi * (J2 + J12 * g.d2)
    H1, S1 = matrices(g, psi[None], psi1[None], psi2[None], (psi * J12 * g.dang)[None])
    return H1[0, 0] / S1[0, 0]


start, e_sj, params, slopes_left = np.array([np.log(0.5)]), [], [], []
for extra in (5, 3, 0):
    fit = minimize(sj_energy, start, args=(coarse,), method="BFGS",
                   options={"maxiter": 150, "gtol": 1e-6})
    params.append(fit.x)
    slopes_left.append(np.max(np.abs(fit.jac)))
    e_sj.append(sj_energy(fit.x, fine))
    start = np.concatenate([fit.x, np.zeros(extra)])
e_no_jastrow = sj_energy([], fine)

# ---------- Monte Carlo check of the one- and two-body Jastrow ----------
rng = np.random.default_rng(7)
n_mc, p_mc = 30000, params[1]
table = np.linspace(1e-6, 30, 6001)
cdf = np.cumsum((table * (hf_coef @ radial_basis(0, table)[0]))**2)
radii = np.interp(rng.random((2, n_mc)), cdf / cdf[-1], table)
direction = rng.normal(size=(2, n_mc, 3))
direction /= np.linalg.norm(direction, axis=-1, keepdims=True)
pos = radii[..., None] * direction


def psi_cartesian(q):
    d1, d2 = np.linalg.norm(q, axis=-1)
    d12 = np.linalg.norm(q[0] - q[1], axis=-1)
    orb = [hf_coef @ radial_basis(0, y)[0] for y in (d1, d2)]
    return orb[0] * orb[1] * np.exp(jastrow(p_mc, d1, d2, d12)[0])


psi0 = psi_cartesian(pos)
dist = np.linalg.norm(pos[0] - pos[1], axis=-1)
J0 = jastrow(p_mc, radii[0], radii[1], dist)[0]
local_e = local_potential(radii[0]) + local_potential(radii[1]) + 1 / dist
step = 1e-3
for i in range(2):
    for axis in range(3):
        shift = np.zeros((2, 1, 3))
        shift[i, 0, axis] = step
        second = psi_cartesian(pos + shift) + psi_cartesian(pos - shift) - 2 * psi0
        local_e -= 0.5 * second / step**2 / psi0
cos_t, w_t = leggauss(8)
azimuth = 2 * np.pi * np.arange(12) / 12
sin_t = np.sqrt(1 - cos_t**2)
sphere = np.array([[s * np.cos(a), s * np.sin(a), c]
                   for s, c in zip(sin_t, cos_t) for a in azimuth])
w_sphere = np.repeat(w_t / 2, 12) / 12
for i in range(2):
    ri, rj = radii[i][:, None], radii[1 - i][:, None]
    moved = np.sqrt(np.maximum(ri**2 + rj**2 - 2 * ri * (pos[1 - i] @ sphere.T), 0))
    ratio = np.exp(jastrow(p_mc, ri, rj, moved)[0] - J0[:, None])
    cosine = direction[i] @ sphere.T
    for l in semilocal_l:
        local_e += ((2*l + 1) * ecp_radial(l, radii[i])
                    * ((Legendre.basis(l)(cosine) * ratio) @ w_sphere))
mc_w = np.exp(2 * J0)
e_mc = np.sum(mc_w * local_e) / mc_w.sum()
err_mc = np.sqrt(np.sum((mc_w * (local_e - e_mc))**2)) / mc_w.sum()

# ---------- results ----------
e_corr = e_hf - e_exact
percent = [100 * (e_hf - e) / e_corr for e in e_sj]
print(f"Core electrons {n_core}, effective charge {z_eff:.0f}, valence electrons 2")
for ch_l, powers in channels:
    name = "local" if ch_l < 0 else f"l={ch_l}"
    for n, terms in enumerate(powers):
        for term in terms:
            print(f"ECP {name}: {term[1]:.6f} r^{n-2} exp(-{term[0]:.6f} r^2) (a.u.)")
print(f"Radial functions per l: {N_RAD}; CI configurations: {len(hamiltonian)}")
print(f"Hartree-Fock limit: {e_hf:.6f} hartree")
print(f"Hartree-Fock, separate Gaussian code: {e_hf_gauss:.6f} hartree")
print(f"Hartree-Fock by 3D quadrature: {e_no_jastrow:.6f} hartree")
for l, energy in enumerate(e_ci):
    print(f"Full CI, L={l}: {energy:.6f} hartree")
print(f"Full CI, separate Gaussian code, s,p,d: {e_ci_gauss:.6f} hartree")
print(f"Full CI, L={L_MAX}, 12 radial functions: {e_n12:.6f} hartree")
print(f"Full CI, L={L_MAX}, 15 radial functions: {e_n15:.6f} hartree")
print(f"Extrapolated exact energy: {e_exact:.6f} hartree = {e_exact*HARTREE_EV:.4f} eV")
print(f"Extrapolation correction: {1e6*(e_exact-e_ci[-1]):.2f} microhartree")
print(f"Variational energy with r12 ({n_corr} functions): {e_r12:.6f} hartree")
print(f"Coefficient A from last CI increment: {A_ci:.5f} hartree")
print(f"Coefficient A from coalescence amplitude: {A_predicted:.5f} hartree")
print(f"Correlation energy (positive): {e_corr:.6f} hartree = {e_corr*HARTREE_EV:.4f} eV")
labels = ["one-parameter pair term", "one- and two-body", "with e-e-nucleus terms"]
for label, energy, share, p in zip(labels, e_sj, percent, params):
    print(f"Slater-Jastrow, {label}: {energy:.6f} hartree, {share:.2f} %")
    print(f"  kappa = {np.exp(p[0]):.4f} 1/bohr; parameters: {len(p)}")
print(f"One- and two-body linear parameters: {np.array2string(params[1][1:], precision=4)}")
print(f"Largest remaining energy gradient: {max(slopes_left):.1e} hartree")
print(f"Monte Carlo, one- and two-body: {e_mc:.5f} +- {err_mc:.5f} hartree")
print(f"Same function against the L=2 reference: "
      f"{100*(e_hf-e_sj[1])/(e_hf-e_ci[2]):.2f} %")

# ---------- tests ----------
assert n_core == 10
assert abs(e_hf - e_hf_gauss) < 5e-6             # finite Gaussian basis
assert -1e-6 < e_ci_gauss - e_ci[2] < 2e-4       # finite Gaussian basis
assert abs(e_no_jastrow - e_hf) < 1e-6           # quadrature without Jastrow
assert abs(e_ci[-1] - e_n15) < 1e-5              # radial convergence
assert np.all(np.diff(e_ci) < 0)
assert abs(e_exact - e_r12) < 1e-5               # extrapolation against r12 basis
assert abs(A_ci / A_predicted - 1) < 0.4         # leading order only, at l = 8
assert max(slopes_left) < 1e-4                   # Jastrow factors are optimized
assert e_hf > e_sj[0] > e_sj[1] > e_sj[2] > e_exact - 5e-6
assert err_mc < 2e-3 and abs(e_mc - e_sj[1]) < 4 * err_mc
print("PASS")
```

Output:

```
Core electrons 10, effective charge 2, valence electrons 2
ECP local: 2.000000 r^-1 exp(-6.048538 r^2) (a.u.)
ECP local: -17.108313 r^0 exp(-2.547408 r^2) (a.u.)
ECP local: 12.097075 r^1 exp(-2.796989 r^2) (a.u.)
ECP l=0: 6.428631 r^0 exp(-5.936017 r^2) (a.u.)
ECP l=0: 14.195491 r^0 exp(-1.592891 r^2) (a.u.)
ECP l=1: 3.315069 r^0 exp(-1.583969 r^2) (a.u.)
ECP l=1: 4.403025 r^0 exp(-1.077297 r^2) (a.u.)
Radial functions per l: 18; CI configurations: 1539
Hartree-Fock limit: -0.788396 hartree
Hartree-Fock, separate Gaussian code: -0.788396 hartree
Hartree-Fock by 3D quadrature: -0.788396 hartree
Full CI, L=0: -0.790950 hartree
Full CI, L=1: -0.822416 hartree
Full CI, L=2: -0.823208 hartree
Full CI, L=3: -0.823367 hartree
Full CI, L=4: -0.823421 hartree
Full CI, L=5: -0.823445 hartree
Full CI, L=6: -0.823456 hartree
Full CI, L=7: -0.823463 hartree
Full CI, L=8: -0.823466 hartree
Full CI, separate Gaussian code, s,p,d: -0.823205 hartree
Full CI, L=8, 12 radial functions: -0.823464 hartree
Full CI, L=8, 15 radial functions: -0.823466 hartree
Extrapolated exact energy: -0.823475 hartree = -22.4079 eV
Extrapolation correction: -9.01 microhartree
Variational energy with r12 (134 functions): -0.823474 hartree
Coefficient A from last CI increment: 0.01994 hartree
Coefficient A from coalescence amplitude: 0.01750 hartree
Correlation energy (positive): 0.035079 hartree = 0.9546 eV
Slater-Jastrow, one-parameter pair term: -0.810453 hartree, 62.88 %
  kappa = 0.2726 1/bohr; parameters: 1
Slater-Jastrow, one- and two-body: -0.821162 hartree, 93.40 %
  kappa = 0.1452 1/bohr; parameters: 6
Slater-Jastrow, with e-e-nucleus terms: -0.821650 hartree, 94.80 %
  kappa = 0.1475 1/bohr; parameters: 9
One- and two-body linear parameters: [-1.1555  2.7522 -2.6733 -0.0652  0.1119]
Largest remaining energy gradient: 7.4e-07 hartree
Monte Carlo, one- and two-body: -0.82105 +- 0.00038 hartree
Same function against the L=2 reference: 94.12 %
PASS
```
